# Refraction of a grazing atom by a planar surface potential: a numerical check

```python
"""
Result under test: an atom with kinetic energy E, arriving at angle theta from
the surface normal, crosses the bottom of a planar well of depth D at angle
    theta' = arcsin( sin(theta) * sqrt(E / (E + D)) ),
whatever its mass and the shape of the well.
The law is compared with trajectories integrated from Newton's equations.
Units: eV, angstrom, fs; masses in eV fs^2/angstrom^2. Heights are measured
from the well minimum. Copper-like parameters are rough round model values.
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import solve_ivp, quad
from scipy.stats import gamma

energy = 0.15                     # eV, incoming kinetic energy
theta = np.radians(80.0)          # incoming angle from the normal
depth = 2.0                       # eV, energy gained at the well bottom
morse_a = 1.0                     # 1/angstrom
period = 2.55                     # angstrom, lateral period
corrugation = 0.5                 # eV, peak to peak at the well bottom
phonon = 0.020                    # eV, surface oscillator quantum
source_temperature = 1500.0       # K
surface_temperature = 300.0       # K
mass_u = 63.546                   # copper, atomic mass units

mass = mass_u * const.atomic_mass * 1e10 / const.e
hbar = const.hbar / const.e * 1e15            # eV fs
k_boltzmann = const.k / const.e               # eV/K


def strike_angle(e, angle, d):
    """Derived law, in degrees."""
    return np.degrees(np.arcsin(np.sin(angle) * np.sqrt(e / (e + d))))


X, S = sp.symbols("x s", real=True)


def compile_potential(v):
    """Return a function giving potential, lateral force and normal force."""
    return sp.lambdify((X, S), [v, -sp.diff(v, X), -sp.diff(v, S)], "math")


morse_expr = depth * ((1 - sp.exp(-morse_a * S))**2 - 1)
morse = compile_potential(morse_expr)
sech_well = compile_potential(-depth / sp.cosh(S)**2)
cubic_tail = compile_potential(-depth / (1 + S**2)**sp.Rational(3, 2))


def fly(potential, m=mass, start=20.0, x0=0.0, spring=None, go_on=False):
    """Integrate Newton's equations; spring not None lets a surface atom move."""
    speed = np.sqrt(2 * energy / m)
    vx0, vz0 = speed * np.sin(theta), -speed * np.cos(theta)

    def motion(t, y):
        x, z, u, vx, vz, vu = y
        _, fx, fs = potential(x, z - u)
        au = 0.0 if spring is None else (-fs - spring * u) / m
        return [vx, vz, vu, fx / m, fs / m, au]

    def strike(t, y):
        return y[1] - y[2]

    def diagonal(t, y):
        return y[3] + y[4]

    def turning(t, y):
        return y[4]

    strike.terminal, strike.direction = (not go_on), -1
    diagonal.direction = -1
    turning.terminal, turning.direction = True, 1
    flight = start / abs(vz0)
    sol = solve_ivp(motion, (0, 1.5 * flight), [x0, start, 0, vx0, vz0, 0],
                    method="DOP853", rtol=1e-10, atol=1e-12,
                    max_step=flight / 20, events=[strike, diagonal, turning])
    assert sol.success and len(sol.y_events[0]) > 0
    x, z, u, vx, vz, vu = sol.y_events[0][0]
    surface_energy = 0.0 if spring is None else (m * vu**2 + spring * u**2) / 2
    total = m * (vx**2 + vz**2) / 2 + potential(x, z - u)[0] + surface_energy
    assert abs(total - energy) < 1e-6, "energy not conserved"
    return {"angle": np.degrees(np.arctan2(vx, -vz)), "vx": vx, "vz": vz,
            "surface_energy": surface_energy, "sol": sol}


# The law against trajectories: three well shapes and two masses
law = strike_angle(energy, theta, depth)
run_morse = fly(morse, go_on=True)
run_sech = fly(sech_well)
run_tail = fly(cubic_tail, start=400.0)
run_heavy = fly(morse, m=10 * mass)
for run in (run_morse, run_sech, run_tail, run_heavy):
    assert abs(run["angle"] - law) < 1e-4
assert round(law) == 15

# Bending height, turning point, and minimum of the angle along the path
bend_potential = -energy * np.cos(2 * theta)
bend_height = -np.log(1 - np.sqrt(1 - bend_potential / depth)) / morse_a
path = run_morse["sol"]
assert abs(path.y_events[1][0][1] - bend_height) < 1e-5
turn_height = path.y_events[2][0][1]
normal_energy = energy * np.cos(theta)**2
assert turn_height < 0
assert abs(morse(0.0, turn_height)[0] - normal_energy) < 1e-6
path_angles = np.degrees(np.arctan2(path.y[3], -path.y[4]))
assert path_angles.min() > law - 1e-5 and path_angles[-1] > 89.99

# Neglected effect: atomic corrugation
G = 2 * np.pi / period
decay = np.sqrt(morse_a**2 + G**2)
rough = compile_potential(
    morse_expr + corrugation / 2 * sp.cos(G * X) * sp.exp(-decay * S))
rough_angles = np.array([fly(rough, x0=x0)["angle"]
                         for x0 in np.arange(24) * period / 24])
assert rough_angles.min() < law < rough_angles.max()
assert np.ptp(rough_angles) > 1.0   # lateral force breaks the conservation law

# Neglected effect: recoil of one surface atom on a spring
recoil = fly(morse, spring=mass * (phonon / hbar)**2)
assert recoil["surface_energy"] > 0
assert abs(recoil["angle"] - strike_angle(
    energy, theta, depth - recoil["surface_energy"])) < 1e-4

# Neglected effect: thermal normal motion of the surface atom
thermal_speed = np.sqrt(k_boltzmann * surface_temperature / mass)
vx, vz = run_morse["vx"], abs(run_morse["vz"])
thermal_angles = [np.degrees(np.arctan2(vx, vz + sign * thermal_speed))
                  for sign in (1, -1)]

# Neglected effect: energy spread of an effusive beam
kT = k_boltzmann * source_temperature
quartiles = gamma.ppf([0.25, 0.75], 2) * kT
flux_total = quad(lambda v: v**3 * np.exp(-v**2), 0, np.inf)[0]
for fraction, e in zip((0.25, 0.75), quartiles):
    part = quad(lambda v: v**3 * np.exp(-v**2), 0, np.sqrt(e / kT))[0]
    assert abs(part / flux_total - fraction) < 1e-7
beam_angles = strike_angle(quartiles, theta, depth)

# Neglected effect: wave nature of the normal motion
heights = np.linspace(0, 20, 20001)
well = depth * ((1 - np.exp(-morse_a * heights))**2 - 1)
reduced_wavelength = hbar / np.sqrt(2 * mass * (normal_energy - well))
wave_gradient = np.abs(np.gradient(reduced_wavelength, heights)).max()
assert wave_gradient < 0.05

print(f"incoming energy: {energy:.2f} eV")
print(f"incoming angle: {np.degrees(theta):.1f} deg")
print(f"well depth: {depth:.1f} eV")
print(f"sin of incoming angle: {np.sin(theta):.4f}")
print(f"incoming normal energy: {normal_energy:.5f} eV")
print(f"parallel energy (conserved): {energy * np.sin(theta)**2:.5f} eV")
print(f"normal energy at well bottom: {normal_energy + depth:.5f} eV")
print(f"total kinetic energy at well bottom: {energy + depth:.2f} eV")
print(f"factor sqrt(E/(E+D)): {np.sqrt(energy / (energy + depth)):.5f}")
print(f"sin of strike angle: {np.sin(np.radians(law)):.5f}")
print(f"strike angle, law: {law:.3f} deg = {np.radians(law):.4f} rad")
print(f"strike angle, Morse trajectory: {run_morse['angle']:.3f} deg")
print(f"strike angle, sech^2 trajectory: {run_sech['angle']:.3f} deg")
print(f"strike angle, cubic-tail trajectory: {run_tail['angle']:.3f} deg")
print(f"strike angle, tenfold mass: {run_heavy['angle']:.3f} deg")
print(f"grazing limit: {strike_angle(energy, np.pi / 2, depth):.3f} deg")
print(f"Morse range parameter: {morse_a:.1f} 1/angstrom")
print(f"|V| where angle is 45 deg: {bend_potential:.4f} eV")
print(f"height where angle is 45 deg: {bend_height:.3f} angstrom"
      f" = {bend_height / 10:.4f} nm")
print(f"turning point relative to minimum: {turn_height:.3f} angstrom")
print(f"atomic mass: {mass_u:.3f} u")
print(f"lateral period: {period:.2f} angstrom")
print(f"corrugation, peak to peak: {corrugation:.2f} eV")
print(f"corrugation decay rate: {decay:.3f} 1/angstrom")
print(f"corrugated strike angle, mean: {rough_angles.mean():.2f} deg")
print(f"corrugated strike angle, lowest: {rough_angles.min():.2f} deg")
print(f"corrugated strike angle, highest: {rough_angles.max():.2f} deg")
print(f"surface oscillator quantum: {phonon:.3f} eV")
print(f"energy taken by surface atom: {recoil['surface_energy']:.4f} eV")
print(f"strike angle with recoil: {recoil['angle']:.2f} deg")
print(f"surface temperature: {surface_temperature:.0f} K")
print(f"angle seen from approaching surface atom: {thermal_angles[0]:.2f} deg")
print(f"angle seen from receding surface atom: {thermal_angles[1]:.2f} deg")
print(f"source temperature: {source_temperature:.0f} K")
print(f"most probable beam energy kT: {kT:.4f} eV")
print(f"beam energy, lower quartile: {quartiles[0]:.4f} eV")
print(f"beam energy, upper quartile: {quartiles[1]:.4f} eV")
print(f"strike angle at lower quartile: {beam_angles[0]:.2f} deg")
print(f"strike angle at upper quartile: {beam_angles[1]:.2f} deg")
for d in (1.5, 3.0):
    print(f"strike angle for depth {d:.1f} eV:"
          f" {strike_angle(energy, theta, d):.2f} deg")
print(f"largest reduced-wavelength gradient: {wave_gradient:.4f} (no unit)")
print("all good")
```

It prints:

```
incoming energy: 0.15 eV
incoming angle: 80.0 deg
well depth: 2.0 eV
sin of incoming angle: 0.9848
incoming normal energy: 0.00452 eV
parallel energy (conserved): 0.14548 eV
normal energy at well bottom: 2.00452 eV
total kinetic energy at well bottom: 2.15 eV
factor sqrt(E/(E+D)): 0.26414
sin of strike angle: 0.26012
strike angle, law: 15.077 deg = 0.2631 rad
strike angle, Morse trajectory: 15.077 deg
strike angle, sech^2 trajectory: 15.077 deg
strike angle, cubic-tail trajectory: 15.077 deg
strike angle, tenfold mass: 15.077 deg
grazing limit: 15.316 deg
Morse range parameter: 1.0 1/angstrom
|V| where angle is 45 deg: 0.1410 eV
height where angle is 45 deg: 3.328 angstrom = 0.3328 nm
turning point relative to minimum: -0.694 angstrom
atomic mass: 63.546 u
lateral period: 2.55 angstrom
corrugation, peak to peak: 0.50 eV
corrugation decay rate: 2.659 1/angstrom
corrugated strike angle, mean: 15.06 deg
corrugated strike angle, lowest: 11.85 deg
corrugated strike angle, highest: 18.34 deg
surface oscillator quantum: 0.020 eV
energy taken by surface atom: 0.1194 eV
strike angle with recoil: 15.53 deg
surface temperature: 300 K
angle seen from approaching surface atom: 14.00 deg
angle seen from receding surface atom: 16.33 deg
source temperature: 1500 K
most probable beam energy kT: 0.1293 eV
beam energy, lower quartile: 0.1243 eV
beam energy, upper quartile: 0.3480 eV
strike angle at lower quartile: 13.78 deg
strike angle at upper quartile: 22.28 deg
strike angle for depth 1.5 eV: 17.27 deg
strike angle for depth 3.0 eV: 12.41 deg
largest reduced-wavelength gradient: 0.0164 (no unit)
all good
```
